# Coarsening of Ag₃Sn in tin: limits and scaling

For a dilute solute in tin and equal atomic volumes in the two phases, the mean radius $\bar r$ of compound precipitates grows from its initial value $r_0$ as

$$\bar r^3-r_0^3=Kt,\qquad K=\frac{8\gamma V_m D\,x_e}{9RT\,x_p^2}.\tag{1}$$

Here $\gamma$ is the interface energy, $V_m$ the volume per mole of **atoms**, $D$ the solute diffusivity, $R$ the gas constant, $T$ the temperature and $t$ the time. The atomic fraction of solute is $x_p$ in the precipitate and $x_e$ in the matrix at equilibrium with a flat interface. This page derives Eq. (1), then relaxes premises 1–5 below one at a time to find the corrections and crossovers.

## Premises and model inputs

The precipitates are stoichiometric, stress-free spheres with isotropic $\gamma$. The solute obeys Henry's law, the solvent obeys Raoult's law, and transport is by volume diffusion with constant $D$. Equation (1) uses six further premises:

1. The solute is dilute, $x_e\ll x_p$.
2. Curvature shifts the solubility by a small fraction of itself.
3. The interface is in local equilibrium.
4. Each particle has the steady diffusion field of an isolated sphere.
5. The total precipitate volume is constant.
6. From $t=0$ the sizes follow the self-similar Lifshitz–Slyozov–Wagner (LSW) distribution specified below.

The setting is Sn-1Ag-0.5Cu, with 1 % Ag and 0.5 % Cu by mass, aged at 100 °C. Silver is the solute, so $x_p=3/4$ for Ag₃Sn. Copper is counted as solvent and takes no other part in the model. Atomic masses of 107.868 (Ag), 63.546 (Cu) and 118.71 amu (Sn) give an overall silver fraction $x_0$ = 0.0109.

The following parameters are assumed. Every result that uses them belongs to the model and is no measured property of the solder.

| Assumed parameter | Value |
|---|---|
| Interface energy $\gamma$ | 0.5 J/m² |
| Molar volume $V_m$ | 16 cm³/mol |
| Diffusivity $D$ at the ageing temperature | 10⁻¹⁴ m²/s |
| Solubility $x_e$ at the ageing temperature | 0.0001 |
| Initial mean radius $r_0$ | 100 nm |
| Interface transfer coefficient $k$ | 10⁻⁶ m/s |
| Activation energy of diffusion $Q$ | 60 kJ/mol |
| Heat of solution $H$, per mole of solute | 30 kJ/mol |

## Dimensional analysis

The material parameters form two lengths, a capillary length and a kinetic length:

$$\ell=\frac{2\gamma V_m}{RT\,x_p},\qquad \lambda=\frac{D}{k}.$$

In the model $\ell$ = 6.88 nm and $\lambda$ = 10 nm. For a given initial shape of the size distribution, Buckingham's theorem gives

$$\frac{\bar r}{r_0}=F\!\left(\frac{Dt}{r_0^2},\frac{\ell}{r_0},\frac{\lambda}{r_0},x_e,x_p,x_0\right).$$

This leaves the growth exponent open. To fix it we need the growth law of one particle.

Curvature raises the Gibbs energy of a particle of radius $r$ by $2\gamma V_m/r$ per mole of atoms. One mole of its atoms contains $x_p$ moles of solute and $1-x_p$ moles of tin, so the matrix fraction $x_r$ in equilibrium with it satisfies

$$x_p\ln\frac{x_r}{x_e}+(1-x_p)\ln\frac{1-x_r}{1-x_e}=\frac{2\gamma V_m}{RT\,r}=\frac{x_p\ell}{r}.\tag{2}$$

Let $\bar x$ be the matrix fraction far from the particle and $\rho$ the distance from its centre. The steady field is $x-\bar x=(x_r-\bar x)\,r/\rho$, and the solute balance at the moving interface is

$$(x_p-x_r)\frac{dr}{dt}=\frac{D(\bar x-x_r)}{r}.\tag{3}$$

Under premises 1 and 2, Eq. (2) becomes $x_r=x_e(1+\ell/r)$. Define the critical radius $r_c$ as the radius for which $x_r=\bar x$. Then

$$\frac{dr}{dt}=\frac{A}{r}\left(\frac1{r_c}-\frac1r\right),\qquad A=\frac{Dx_e\ell}{x_p}.\tag{4}$$

The material parameters now enter through the single constant $A$, a volume per time. A self-similar state has one length, so its $d\bar r^3/dt$ is a pure number times $A$.

## The prefactor

Put $u=r/r_c$ and $\tau=\ln(r_c/r_0)$, and write $d(r_c^3)/dt=3\nu A$ with constant $\nu$. Equation (4) reads $d(r^3)/dt=3(u-1)A$, which gives

$$\frac{du}{d\tau}=\frac{u-1-\nu u^3}{\nu u^2}.$$

The LSW distribution is the one whose upper end is a double zero of this velocity. Hence $\nu$ is the maximum of $(u-1)/u^3$, which is $4/27$ at $u=3/2$. Constant total volume requires $\langle u-1\rangle=0$, where the brackets average over particles. Thus $\bar r=r_c$ and $K=3\nu A=\frac{4}{9}A$, which is Eq. (1).

The corrections below need the shape of the distribution. Let $S(u)$ be the fraction of particles larger than $u$. At constant volume the number density $N$ falls as $e^{-3\tau}$. Particles keep their order in size, so $NS$ is constant along each trajectory, and $(d\ln S/du)(du/d\tau)=3$. With $du/d\tau=-(u-3/2)^2(u+3)/u^2$ and $S(0)=1$,

$$S(u)=\left(\frac{3}{3+u}\right)^{4/3}\left(\frac{3}{3-2u}\right)^{5/3}\exp\left(-\frac{2u}{3-2u}\right).$$

The moments $m_j=\langle u^j\rangle=j\int_0^{3/2}u^{j-1}S\,du$ are $m_1=1$, $m_2$ = 1.046 and $m_3$ = 1.130.

## Time: short and long ageing

The model has $K$ = 4.07 × 10⁻²⁷ m³/s. Equation (1) contains one time scale, $t_0=r_0^3/K$ = 68.2 h, and its two limits are

$$\bar r\simeq r_0\left[1+\frac{t}{3t_0}-\frac19\left(\frac{t}{t_0}\right)^2\right]\quad(t\ll t_0),$$

$$\bar r\simeq(Kt)^{1/3}\left[1+\frac{t_0}{3t}\right]\quad(t\gg t_0).$$

The slope on a log–log plot is

$$n=\frac{d\ln\bar r}{d\ln t}=\frac{t}{3(t+t_0)}.$$

It passes $1/6$ at the crossover $t=t_0$ and reaches nine tenths of its limit $1/3$ at $9t_0$. A slope below $1/3$ is therefore compatible with Eq. (1). The radius doubles at $7t_0$, and halving $r_0$ shortens all these times by a factor of 8.

| $t$ (h) | $t/t_0$ | $\bar r$ (nm) | $n$ |
|---|---|---|---|
| 10 | 0.147 | 105 | 0.0426 |
| 100 | 1.47 | 135 | 0.198 |
| 1000 | 14.7 | 250 | 0.312 |
| 5000 | 73.3 | 420 | 0.329 |

A second crossover tests the steady field of premise 4. For an isolated sphere of fixed radius whose surface composition is stepped at $t=0$, the diffusion equation gives

$$x-\bar x=(x_r-\bar x)\,\frac r\rho\,\operatorname{erfc}\frac{\rho-r}{2\sqrt{Dt}}.$$

The surface flux is the steady flux times $1+r/\sqrt{\pi Dt}$. The transient term dominates for $t<r^2/(\pi D)$, which is 0.318 s at $r=r_0$. By $t=t_0$ it has fallen to $\sqrt{4x_e\ell/(9\pi x_pr_0)}$ = 0.00114.

## Stoichiometry and solubility

One factor $1/x_p$ in $K$ comes from Eq. (2), where the capillary energy is shared among $x_p$ moles of solute. The other comes from Eq. (3), where each mole of precipitate atoms requires $x_p$ moles of solute. With the other parameters fixed, Ag₃Sn has $1/x_p^2$ = 1.78 times the $K$ of a pure-solute precipitate. Inserting the volume per mole of formula units for $V_m$ would make $K$ too large by a factor of 4.

To drop premise 1, linearise Eq. (2) at arbitrary $x_e<x_p$:

$$x_r-x_e=\frac{x_ex_p(1-x_e)}{x_p-x_e}\,\frac{\ell}{r}.$$

Using this in Eq. (3), with $x_p-x_e$ on the left, multiplies $A$ and $K$ by

$$f=\frac{1-x_e}{(1-x_e/x_p)^2}.$$

**Small solubility.** Here $f\simeq1+(2/x_p-1)x_e$, and the model has $f-1$ = 1.67 × 10⁻⁴.

**Large solubility.** As $x_e$ approaches $x_p$, $f$ diverges as $x_p^2(1-x_p)/(x_p-x_e)^2$, with relative correction $(x_p-x_e)/(1-x_p)$. The linearisation requires $x_r-x_e\ll x_p-x_e$, that is $r\gg\ell fx_e/x_p$.

The crossover $f=2$ lies at $x_e$ = 0.309 for $x_p=3/4$, provided Henry's and Raoult's laws hold up to that composition and $x_0>x_e$.

## Radius against the capillary length

To drop premise 2, keep $x_r\ll x_p$ and solve Eq. (2) without linearising: $x_r=x_e e^{\ell/r}$. For radii large compared with $\ell$, the driving difference is

$$\bar x-x_r\simeq x_e\ell\left(\frac1{r_c}-\frac1r\right)\left[1+\frac\ell2\left(\frac1{r_c}+\frac1r\right)\right].$$

Growth and dissolution both speed up. For a particle near the critical radius the relative correction is $\ell/r_c$.

The crossover is at $r=\ell$, where the excess solubility $x_r-x_e$ is $e-1$ times its linear value. Below it the excess grows exponentially in $1/r$, and $\ell$ remains in the growth law as a separate length, so the argument for a cube law no longer applies. The condition $x_r\ll x_p$ bounds this regime from below, since the exponential reaches $x_p$ at $r=\ell/\ln(x_p/x_e)$ = 0.771 nm.

## Radius against the kinetic length

To drop premise 3, let the solute flux into the particle be $k(x_i-x_r)/V_m$, where $x_i$ is the actual matrix fraction at the interface. The resistances $r/D$ and $1/k$ add in series, so Eq. (4) becomes

$$\frac{dr}{dt}=\frac{A}{r+\lambda}\left(\frac1{r_c}-\frac1r\right).$$

**Large particles, $r\gg\lambda$.** The rate is that of Eq. (4) times $1-\lambda/r$.

**Small particles, $r\ll\lambda$.** The rate is $(A/\lambda)(1/r_c-1/r)$ times $1-r/\lambda$. The governing constant $A/\lambda$ is an area per time, so the self-similar law is quadratic.

In this second limit, with premise 2 retained, $d(r^2)/dt=2(A/\lambda)(u-1)$. The double zero now lies at the maximum of $(u-1)/u^2$, which is $1/4$ at $u=2$. This gives $d(r_c^2)/dt=A/(2\lambda)$ and $du/d\tau=-(2-u)^2/u$. The construction used above yields

$$S(u)=\left(\frac{2}{2-u}\right)^3\exp\left(-\frac{3u}{2-u}\right),\qquad\langle u\rangle=\int_0^2S\,du=\frac89,$$

and therefore

$$\bar r^2-r_0^2=\frac{32}{81}\frac{A}{\lambda}\,t=\frac{64\gamma V_mk\,x_e}{81RT\,x_p^2}\,t.$$

The two limiting laws give $d\bar r/dt=\frac{4}{27}\frac{A}{\bar r^2}$ and $d\bar r/dt=\frac{16}{81}\frac{A}{\lambda\bar r}$. These are equal at $\bar r=3\lambda/4$. Both laws rest on premise 2, $\bar r\gg\ell$, so this crossover requires $\lambda\gg\ell$. The model has $\lambda/\ell$ = 1.45 and hence no range $\ell\ll\bar r\ll\lambda$ for the quadratic law. If $k$ is varied, particles of mean radius $r_0\gg\ell$ lie on the diffusion side of the crossover when $k$ exceeds $3D/(4r_0)$ = 7.50 × 10⁻⁸ m/s.

## Volume fraction

With equal atomic volumes, the lever rule gives the precipitate volume fraction as $(x_0-\bar x)/(x_p-\bar x)$. Its limit for large particles is $\phi=(x_0-x_e)/(x_p-x_e)$, which is 1.45 % in the model.

**Small fraction.** The matrix holds an excess $x_e\ell/r_c$ of solute, which it releases as the particles coarsen. To first order in this excess the volume fraction is $\phi\,(1-r_s/r_c)$, with

$$r_s=\frac{\ell\,x_e(x_p-x_0)}{(x_0-x_e)(x_p-x_e)}.$$

Premise 5 thus requires $\bar r\gg r_s$, and the model has $r_s$ = 0.0625 nm. For $x_0\ll x_p$ the crossover $r_s=\bar r$ lies at $\phi\simeq x_e\ell/(x_p\bar r)$, which is 9.17 × 10⁻⁶ at $\bar r=r_0$.

**Larger fraction.** To drop the isolation in premise 4, treat the other particles as a uniform, uncorrelated sink. A local rise $\delta x$ increases the uptake of each in proportion to $4\pi rD\,\delta x$. To lowest order the field then obeys $\nabla^2\delta x=\kappa^2\delta x$, with $\kappa^2=4\pi N\bar r$. The profile around a particle gains a factor $e^{-\kappa(\rho-r)}$, and its surface flux gains a factor $1+\kappa r$.

Since $\phi=4\pi Nm_3\bar r^3/3$, the parameter $b=\kappa r_c$ equals $\sqrt{3\phi/m_3}$ at this order. It is constant in time, so the cube law survives, with

$$\frac{d(r^3)}{dt}=3(u-1)(1+bu)A.$$

Two quantities change at first order in $b$. The maximum of $(u-1)(1+bu)/u^3$ becomes $\nu=\tfrac4{27}(1+\tfrac32b)$. Volume conservation, $\langle(u-1)(1+bu)\rangle=0$, gives $\langle u\rangle=1-b(m_2-1)$. The rate constant $3\nu A\langle u\rangle^3$ is then

$$K_\phi\simeq K\left(1+C\sqrt\phi\right),\qquad C=\left(\frac92-3m_2\right)\sqrt{\frac3{m_3}},$$

with $C$ = 2.22. In the model this first-order term raises $K$ by 26.7 %, and it raises the radius after 1000 h from 250 nm to 270 nm. The term equals the leading one at $\phi=1/C^2$ = 0.203. Equation (1) therefore requires

$$\frac{x_e\ell}{x_p\bar r}\ll\phi\ll\frac1{C^2}.$$

## Temperature

Take $D\propto e^{-Q/RT}$ and $x_e\propto e^{-H/RT}$, with constant $\gamma$ and $V_m$ and a solid matrix. Then $K\propto T^{-1}e^{-(Q+H)/RT}$, and the apparent activation energy is

$$E_a=RT^2\frac{d\ln K}{dT}=Q+H-RT.$$

The model gives $E_a$ = 86.9 kJ/mol, and heating from 100 °C to 125 °C multiplies $K$ by 5.79.

For $RT\ll Q+H$ the law has Arrhenius form, with a relative correction to $E_a$ of $-RT/(Q+H)$. Its size is 3.45 % at the ageing temperature $T_1$. A necessary condition for precipitates is $x_e<x_0$, that is

$$\frac1T>\frac1{T_1}-\frac RH\ln\frac{x_0}{x_e(T_1)}.$$

At temperatures where this condition is met and the matrix is solid, as assumed, the size of the correction stays below 6.70 %, so the model does not reach the crossover $RT=Q+H$.

## The corrections side by side

The values are for $r=r_c=r_0$ at the ageing temperature.

| Effect | Quantity corrected | Leading relative term | Value (%) |
|---|---|---|---|
| Screening by neighbours | $K$ | $C\sqrt\phi$ | 26.7 |
| Interface resistance | Rate of one particle | $-\lambda/r$ | −10 |
| Nonlinear capillarity | Rate of one particle | $\ell/r_c$ | 6.88 |
| Diffusion transient at $t_0$ | Flux to one particle | $r/\sqrt{\pi Dt_0}$ | 0.114 |
| Solute held in the matrix | Precipitate volume | $-r_s/r_c$ | −0.0625 |
| Finite solubility | $K$ | $(2/x_p-1)x_e$ | 0.0167 |

Screening is the largest of these terms in the model. The interface, capillary and stored-solute terms fall as $1/\bar r$, and the transient term falls as $\bar r/\sqrt t$. The screening and solubility terms do not depend on the radius, so at long times they remain as changes in the prefactor of the cube law.